# Spin-fluctuation resistivity exponents at ferromagnetic and antiferromagnetic quantum critical points

At a continuous magnetic quantum critical point in a metal, scattering from Gaussian spin fluctuations adds a resistivity $\Delta\rho\propto T^p$:

- ferromagnet whose electrons move ballistically over a fluctuation wavelength: $p=(d+2)/3$, so $5/3$ in three dimensions and $4/3$ in two;
- antiferromagnet whose impurity scattering rate exceeds the spin-fluctuation rate even at the hot spots: $p=d/2$, so $3/2$ and $1$.

The two-dimensional antiferromagnetic law also carries a slowly growing logarithmic factor. A clean antiferromagnet instead gives $T^2$ at low temperature.

The fluctuations are assumed to stay in equilibrium, passing their momentum quickly to the lattice or to impurities. Otherwise they drift with the electrons and the resistivity falls. The algebra uses atomic units with $k_B=1$.

## Back-of-envelope argument

Let $q$ be measured from the ordering wavevector and let $\delta=\xi^{-2}$, with $\xi$ the correlation length. A fluctuation relaxes at the rate

$$\Omega_q=\Gamma q^{z-2}(\delta+q^2).$$

A ferromagnet has $z=3$: its magnetization is conserved, so it relaxes only as electrons carry it across a wavelength, and ballistic motion makes that rate proportional to $q$ at small $q$. This requires $q$ times the electron mean free path to be large; impurity diffusion would instead give a rate proportional to $q^2$ and $z=4$. An antiferromagnet has $z=2$. At criticality $\delta=0$, and modes are thermally excited up to $q_T=(T/\Gamma)^{1/z}$, each with squared amplitude of order $T/q^2$.

In a ferromagnet the number of modes gives $q_T^d$, energy conservation gives $1/q_T$, and the small momentum loss gives $q_T^2$:

$$\frac1\tau\sim q_T^d\,\frac1{q_T}\,q_T^2\,\frac{T}{q_T^2}=T\,q_T^{d-1}\sim T^{(d+2)/3}.$$

In an antiferromagnet the momentum transfer is close to the large vector $\mathbf Q$, so the second and third factors are constants:

$$\Delta\rho\sim q_T^d\,\frac{T}{q_T^2}\sim T^{d/2}.$$

This assumes that modes near $q_T$ dominate, which the full integral must confirm.

## The ferromagnetic collision integral

Let the electron spin couple to a fluctuating field through $g\,\boldsymbol\phi\cdot\boldsymbol\sigma$. Each field component has the response

$$D=\frac{D_0}{\delta+q^2-i\omega/(\Gamma q^{z-2})},\qquad
\operatorname{Im}D=\frac{D_0\Gamma q^{z-2}\,\omega}{\omega^2+\Omega_q^2}.$$

An electron giving up energy $\omega$ scatters at the golden-rule rate $W=6g^2[1+n(\omega)]\operatorname{Im}D$ per unit volume. Here $n$ is the Bose function; the 6 is 3 components times the 2 in the fluctuation spectrum $2(1+n)\operatorname{Im}D$.

Take a rigidly shifted distribution, $\delta f_k=(-\partial f/\partial\varepsilon)\,a k_u$, where $u$ is the current direction. Multiply the linearized collision term by $k_u$, sum, and symmetrize with detailed balance. Momentum loss divided by momentum held is

$$\frac1\tau=\frac{\frac{1}{2T}\sum_{kk'}f_k(1-f_{k'})W(k_u-k'_u)^2}{\sum_k k_u^2(-\partial f/\partial\varepsilon)}.$$

This gives the first-order resistivity when isotropic impurities dominate, and a variational upper estimate otherwise.

For fixed $\omega$, use $f(\varepsilon)[1-f(\varepsilon-\omega)]=n(\omega)[f(\varepsilon-\omega)-f(\varepsilon)]$. Its energy integral is $\omega n(\omega)$. For a three-dimensional spherical band with $\omega\ll v_Fq$, the angular average is

$$\langle\delta(\omega-v_Fq\cos\theta)\rangle=\frac1{2v_Fq}.$$

Let $N_0$ be the density of states per spin. The denominator is $N_0k_F^2/3$, and $(k_u-k'_u)^2$ averages to $q^2/3$. Hence

$$\frac1\tau=\frac{3}{N_0k_F^2}\,\frac{N_0}{2T}\int\!\frac{d^3q}{(2\pi)^3}\,\frac{q^2}{3}\,\frac{6g^2}{2v_Fq}\int_{-\infty}^{\infty}\!d\omega\,\omega n(1+n)\operatorname{Im}D.$$

The frequency integrand is even. With $d^3q\to4\pi q^2dq$ this becomes

$$\frac1\tau=\frac{3g^2D_0\Gamma}{2\pi^2v_Fk_F^2}\int q^4F(y)\,dq,\qquad y=\frac{\Omega_q}{2\pi T},$$

$$F(y)=\int_0^\infty\frac{x^2e^x}{(e^x-1)^2}\,\frac{dx}{x^2+(2\pi y)^2}.$$

For slow, classical modes, $F\to1/(4y)$. For fast modes, $F\to1/(12y^2)$, because $\int_0^\infty x^2e^x/(e^x-1)^2dx=\pi^2/3$.

In two dimensions the angular average is $1/(\pi v_Fq)$ at small $q$, and the integrand is $q^3F$. In general it is $q^{d+1}F$.

## Exponent and convergence

Write the integrand as $q^{s-1}F$, with $p=s/z$ and $\delta=0$. Substitute $a=\Gamma q^z/T$, so that $q^{s-1}dq=z^{-1}(T/\Gamma)^p a^{p-1}da$. Two standard integrals are then needed:

$$\int_0^\infty\frac{a^{p-1}da}{x^2+a^2}=\frac{\pi x^{p-2}}{2\sin(\pi p/2)},$$

$$\int_0^\infty\frac{x^pe^x}{(e^x-1)^2}dx=p\int_0^\infty\frac{x^{p-1}}{e^x-1}dx=\Gamma_E(p+1)\zeta(p).$$

The second follows by parts; $\Gamma_E$ is Euler's function. The result is

$$\int_0^\infty q^{s-1}F\,dq=C\left(\frac T\Gamma\right)^p,\qquad C=\frac{\pi\Gamma_E(p+1)\zeta(p)}{2z\sin(\pi p/2)},\quad 1<p<2.$$

For ferromagnets $s=d+2$, giving $C=3.35$ at $p=5/3$ and $C=2.59$ at $p=4/3$. At $p=1$ slow modes make the integral diverge; at $p=2$ fast modes do.

## Antiferromagnets: dirty and clean

Strong isotropic impurity scattering fixes the electron distribution, so $\Delta\rho$ is first order in the spin-fluctuation scattering. Strong means faster than the spin-fluctuation rate at the hot spots defined next, of order $T/\sqrt\delta$ in two dimensions and $T\ln(T/\delta)$ in three; a residual resistivity much larger than $\Delta\rho$ is not enough. In the circle model of the table below, at $T=10^{-3}$ the hot-spot rate is 0.022 and the dirty row uses an impurity rate of 10; an impurity rate of 0.01 still gives a residual resistivity 19 times $\Delta\rho$, yet $\Delta\rho$ falls to 37% of its first-order value and the exponent to 0.79. Hot spots are Fermi-surface points joined by $\mathbf Q$. If the original and shifted surfaces cross at a nonzero angle, the phase space is smooth near $q=0$. If the joined velocities differ along the current, the transport factor is also a nonzero constant. Thus $s=d$. In three dimensions $p=3/2$ and $C=3.86$.

Without impurities the same fluctuations give $T^2$. Choose a trial distribution that vanishes in fixed neighbourhoods of the hot spots. Every pair of states that still contributes then misses $\mathbf Q$ by a finite amount, where $F\propto T^2$, so the variational principle bounds $\rho$ above by a constant times $T^2$. On a finite Fermi surface the kernel is also nowhere smaller than some constant times $T^2$, which supplies a lower bound of the same power. Cold regions short-circuit the hot ones.

## The marginal two-dimensional antiferromagnet

Here $p=1$ and a finite $\delta$ is essential. Set $\Gamma=1$ and the momentum cutoff to 1. Slow modes have $F\simeq\pi T/[2(\delta+q^2)]$, so up to $q^2\sim T$

$$\int qF\,dq\simeq\frac{\pi T}{4}\ln\frac T\delta+\text{constant}\times T.$$

In self-consistent theory with mode coupling $u$, thermal fluctuations raise $\delta$ by $u(\pi T/2)\ln(T/\delta)$. The zero-point part changes by $-u(\delta/2)\ln(1/\delta)$ at leading logarithmic order. Therefore

$$\delta\left[\frac1u+\frac12\ln\frac1\delta\right]\simeq\frac{\pi T}{2}\ln\frac T\delta,\qquad
\frac\delta T\simeq\frac{\pi\ln(T/\delta)}{\ln(1/T)}$$

at very low $T$. The factor $\ln(T/\delta)$ thus grows as $\ln\ln(1/T)$. For $u=1$ and a zero-point frequency cutoff of 1, lowering $T$ from $10^{-4}$ to $10^{-16}$ raises the integral divided by $T$ from 1.70 to 2.28. The mean exponent over those twelve decades is about 0.99, so the correction is hard to see in a power-law plot.

## Corrections from a finite correlation length

Thermal mode coupling gives $\delta\sim Tq_T^{d-2}$, with a logarithm when $d=2$. For both the two-dimensional ferromagnet and the three-dimensional antiferromagnet, the slow-mode integral (with $\Gamma=1$) changes by

$$-\frac{\pi T}{2}\int_0^\infty\frac{\delta\,dq}{\delta+q^2}=-\frac{\pi^2}{4}T\sqrt\delta.$$

Relative to the leading law this is of order $T^{1/6}\sqrt{\ln(1/T)}$ and $T^{1/4}$ respectively. The asymptotic exponents are therefore approached slowly.

Away from criticality $\delta$ stays finite as $T\to0$. For the three-dimensional ferromagnet below $T^*\sim\Gamma\delta^{3/2}$, the fast-mode form gives

$$\int q^4F\,dq\simeq\frac{\pi^2}{3}\left(\frac T\Gamma\right)^2\int_0^\infty\frac{q^2dq}{(\delta+q^2)^2}=\frac{\pi^3T^2}{12\Gamma^2\sqrt\delta},$$

which is the Fermi-liquid $T^2$ law.

## Comparison with fuller calculations

These calculations use $k_F=m=\Gamma=1$. For the first three rows $T=10^{-5}$ and $10^{-4}$; for the last two $T=10^{-3}$ and $2\times10^{-3}$, with $\delta/T=0.5$ held fixed. Antiferromagnets have $Q=1.2$. The ferromagnetic rows integrate the collision expression over both electron momenta; the antiferromagnetic rows take the frequency integral $F$ as the kernel and treat all pairs of points on the Fermi surface.

| Calculation | Derived | Computed |
|---|---:|---:|
| 3D ferromagnet, both electron momenta | 1.667 | 1.661 |
| 2D ferromagnet, both electron momenta | 1.333 | 1.334 |
| 3D antiferromagnet, spherical surface | 1.5 | 1.494 |
| 2D antiferromagnet, dirty circle | 1 | 1.002 |
| 2D antiferromagnet, clean circle | 2 | 1.997 |

The first deviation comes from the largest possible transfer, $2k_F$. The missing tail is $\pi^2T^2/6$, or 1.1% and 2.3% of the leading term at the two temperatures, which lowers the exponent by 0.005. Holding $\delta/T$ fixed removes the slow logarithm from the dirty result.

## A nearly critical ferromagnet at 10 K

Take one spherical band with $k_F=10\ \text{nm}^{-1}$ and $E_F=1.5$ eV, hence a mass of $2.54m_e$. The random-phase approximation fixes the coupling. Per spin, the static electron-gas response is, with $x=q/2k_F$,

$$N_0\left[\frac12+\frac{1-x^2}{4x}\ln\left|\frac{1+x}{1-x}\right|\right]\simeq N_0\left(1-\frac{q^2}{12k_F^2}\right).$$

Its imaginary part is $\pi N_0\omega\langle\delta(\omega-\mathbf v\cdot\mathbf q)\rangle=\pi N_0\omega/(2v_Fq)$. A local repulsion $U$ couples an electron to the magnetization $m_z=n_\uparrow-n_\downarrow$ as $-Um_z\sigma_z/2$. Thus $g^2D=U^2\chi_m/4$, with $\chi_m=2\chi_0/(1-U\chi_0)$. Near $UN_0=1$,

$$g^2D_0=\frac{6k_F^2}{N_0},\qquad \Gamma=\frac{v_F}{6\pi k_F^2},\qquad \Gamma k_F^3=\frac{E_F}{3\pi}=0.159\text{ eV}.$$

Since $v_FN_0=k_F^2/(2\pi^2)$, the collision formula becomes $\hbar/\tau=18(\Gamma k_F^3)\int q^4F\,dq$, with $q$ now in units of $k_F$. At $k_BT=8.62\times10^{-4}$ eV,

$$\frac\hbar\tau=18(0.159\text{ eV})(3.35)\left(\frac{8.62\times10^{-4}}{0.159}\right)^{5/3}=1.60\times10^{-3}\text{ eV}.$$

With $\rho=m/(ne^2\tau)$ and $n=33.8\ \text{nm}^{-3}$, this is $0.65\ \mu\Omega$ cm. The thermal wavevector is $1.76\ \text{nm}^{-1}$ ($0.176\ \text{Å}^{-1}$).

Cutting the integral off at $2k_F$, with the small-$q$ form of the response kept throughout, lowers the resistivity to $0.59\ \mu\Omega$ cm; the full static response would lower it by a few per cent more. Thermal mode coupling, from the quartic magnetization energy of the same electron gas, gives $\delta=0.25q_T^2$ and lowers it to $0.49\ \mu\Omega$ cm (4.9 nΩ m). Zero-point shifts of $\delta$ are omitted here. The local exponent is then 1.56. The missing tail, 8.6% of the leading term and growing relative to it as $T^{1/3}$, accounts for a drop of 0.03; thermal $\delta$ accounts for the remaining 0.08. The omitted zero-point shift is not small. With the same local quartic coupling and a frequency cutoff $v_Fq$, including it for modes up to $k_F$ or $2k_F$ lowers $\delta$ to $0.11q_T^2$ or $0.04q_T^2$, raises the resistivity to $0.54$ or $0.56\ \mu\Omega$ cm, and raises the exponent to 1.59 or 1.61. The values 0.49 and 1.56 therefore show the largest effect of $\delta$ in this model.

The single-particle width, averaged over electron energies with weight $-\partial f/\partial\varepsilon$, is 0.052 eV, about 60 times $k_BT$, so sharp quasiparticles are not a justified starting point. The width is, however, 0.10 of $v_Fq_T$. Lorentzian broadening multiplies the $1/q$ phase space by $(2/\pi)\arctan(v_Fq/w)$, where $w$ is the width, a reduction of about 6% at $q_T$. These figures use $\delta=0.25q_T^2$; the width grows logarithmically as $\delta$ falls, reaching 0.07 to 0.09 eV, a reduction of 9% to 11%, for the smaller $\delta$ above. This sizes one consequence of broadening, not the whole strong-coupling correction.

These rough parameters are meant for the regime of ZrZn₂, a weak itinerant ferromagnet whose order is suppressed by pressure. Its several anisotropic bands make the one-band resistivity an order-of-magnitude estimate. A first-order transition would keep $\xi$ finite: holding $\xi=1$ nm, without adding thermal mode coupling, gives $0.47\ \mu\Omega$ cm at 10 K, 21% below the $\delta=0$ value with the same cutoff, and a broad crossover towards $T^2$ with a characteristic scale $T^*$ near 2 K; the exponent comes close to 2 only well below that scale. For an assumed residual resistivity of $1\ \mu\Omega$ cm, the mean free path is 122 nm and $q_T\ell=214$, so impurity diffusion hardly alters the damping at $q_T$. With a rough Debye temperature of 300 K and transport coupling 0.5, phonons add $0.0007\ \mu\Omega$ cm at 10 K but $0.53\ \mu\Omega$ cm at 40 K. Fluctuation drag is not sized and could lower the result substantially if momentum relaxation is slow. The remaining values are in the numerical output.

## Numbers as computed

```
FM 3D exponent, full collision integral: 1.661
FM 2D exponent, full collision integral: 1.334
AFM 3D exponent, Fermi-surface average: 1.494
AFM 2D dirty exponent, delta/T=0.5: 1.002
AFM 2D clean exponent, delta/T=0.5: 1.997
FM 3D exponent at fixed delta, low T: 2.000
FM 3D dimensionless integral prefactor: 3.346
FM 2D dimensionless integral prefactor: 2.592
AFM 3D dimensionless integral prefactor: 3.857
AFM 2D logarithmic slope: 0.7854
AFM 2D T=1e-04: delta/T=0.3474, integral/T=1.6987
AFM 2D T=1e-08: delta/T=0.2392, integral/T=1.9668
AFM 2D T=1e-16: delta/T=0.1565, integral/T=2.2802
AFM 2D asymptotic delta ratio check: 0.999
Example k_F: 10.0 nm^-1
Example Fermi energy: 1.50 eV
Example temperature: 10.0 K
Example effective mass: 2.54 electron masses
Example electron density: 33.77 nm^-3
Damping energy at k_F: 0.1592 eV
Thermal energy: 8.617e-04 eV
Thermal wavevector: 1.756 nm^-1
Thermal wavevector converted: 0.1756 angstrom^-1
Transport width, pure power law: 1.600e-03 eV
Resistivity, pure power law: 0.649 micro-ohm cm
Resistivity with 2k_F cutoff: 0.593 micro-ohm cm
Thermal delta/k_F^2: 0.00777
Thermal delta/q_T^2: 0.252
Resistivity, cutoff and delta: 0.486 micro-ohm cm
Same resistivity converted: 4.86 nano-ohm m
Local exponent with both corrections: 1.556
Single-particle width: 0.0521 eV
Energy v_F q_T: 0.5268 eV
Width / v_F q_T: 0.099
Single-particle width / thermal energy: 60.4
Thermal energy / v_F q_T: 0.00164
Assumed residual resistivity: 1.0 micro-ohm cm
Impurity mean free path: 121.6 nm
q_T times mean free path: 213.6
Assumed Debye temperature: 300 K
Assumed phonon transport coupling: 0.50
Phonon resistivity at 10 K: 0.00067 micro-ohm cm
Phonon resistivity at 40 K: 0.52981 micro-ohm cm
Off-critical correlation length: 1.0 nm
Off-critical crossover scale: 1.85 K
Off-critical resistivity at 10 K: 0.467 micro-ohm cm
```
